Kolmogorov's criterion and a false stationary current in a three-state rate table

**Problem**

A kinetic Monte Carlo model of growth moves adatoms according to a table of hop rates. Consider one adatom in a trap of three sites, with clockwise order 1 → 2 → 3 → 1. Let k_ij be the rate of the hop from i to j. Five of the six rates equal k0, and the sixth is k12 = 2k0. The table is meant to describe an undriven surface at a single temperature.

(a) Show that, for positive rates on three sites, the stationary state has no circulating current if and only if

k12 k23 k31 = k13 k32 k21.

This is Kolmogorov's cycle criterion. Apply it to the table.

(b) Find the stationary populations and the current.

(c) Replace the odd rate by r k0 and discuss small and large errors. Then find the current for six arbitrary positive rates.

(d) How quickly does the current settle, and would a simulation reveal it?

(e) Express the fault as an energy. When is the current spurious, and how can the table be repaired?

(f) Take rough values for a Ga adatom on GaAs during molecular beam epitaxy: temperature 850 K, hop barrier 1.5 eV, attempt rate 10¹³ s⁻¹. Find the current, and estimate what the closed three-site model leaves out.

**Solution**

**(a) The criterion**

Let p_i be the probability of finding the adatom on site i, with p1 + p2 + p3 = 1. The net clockwise currents through the three bonds are

J12 = k12 p1 − k21 p2,
J23 = k23 p2 − k32 p3,
J31 = k31 p3 − k13 p1.

Each population changes by what enters minus what leaves:

dp1/dt = J31 − J12,
dp2/dt = J12 − J23,
dp3/dt = J23 − J31.

In a stationary state the left sides vanish, so the three currents share one value J. It need not be zero: stationarity requires constant populations, whereas detailed balance requires the stronger condition that each bond current vanish.

All stationary populations are positive. If some p_i were zero, its outflow would be zero, so its inflow from the other two sites would also have to be zero. Since the rates are positive, those sites would be empty too, contradicting normalization.

Suppose first that J = 0. Then

k12 p1 = k21 p2,  k23 p2 = k32 p3,  k31 p3 = k13 p1.

Multiply the three equations and cancel the positive factor p1 p2 p3. The result is the equality of the two rate products.

Now suppose that J > 0. Each clockwise flow exceeds its reverse:

k12 p1 > k21 p2,  k23 p2 > k32 p3,  k31 p3 > k13 p1.

Multiplication and the same cancellation give k12 k23 k31 > k13 k32 k21. If J < 0, all the inequalities reverse. Equal products are therefore compatible only with J = 0, which proves both directions. The proof also shows that the current runs in the direction of the larger product.

For the given table the clockwise product is 2k0³ and the counterclockwise product is k0³. The criterion fails, and a clockwise current must flow.

The contradiction can also be seen in the populations. Detailed balance on the separate bonds would require p2/p1 = 2, p3/p2 = 1 and p1/p3 = 1. The product of these ratios must be 1, because every population cancels, but the table makes it 2. Thus no set of site energies can give Boltzmann populations that balance all three bonds.

**(b) Populations and current**

Measure rates in units of k0, so that k0 = 1. The equal bond currents are

J = 2p1 − p2,
J = p2 − p3,
J = p3 − p1.

The third equation gives p3 = p1 + J. The second then gives p2 = p3 + J = p1 + 2J. Insert this in the first:

J = 2p1 − (p1 + 2J) = p1 − 2J,

so p1 = 3J. It follows that p3 = 4J and p2 = 5J. Normalization reads

3J + 5J + 4J = 12J = 1.

Restoring the unit of rate,

J = k0/12,  (p1, p2, p3) = (3, 5, 4)/12.

Each step followed from the stationary equations, so there is no second solution. Substitution confirms the currents: 6/12 − 5/12, 5/12 − 4/12 and 4/12 − 3/12 are all 1/12.

The current J counts net turns round the ring per unit time. A turn consists of three hops, so the net hop rate is 3J = k0/4. The two numbers must not be confused when a simulation counts hops.

There is a direct reading of this result. On sites 2 and 3 the two hop directions are equally likely. On site 1 the clockwise rate exceeds the other by k0. The net hop rate is therefore k0 p1 = k0/4, and division by three gives k0/12.

**(c) Other errors and arbitrary rates**

With odd rate r, the first current equation becomes J = r p1 − p2, while the other two are unchanged. We still have p3 = p1 + J and p2 = p1 + 2J. Normalization gives

3p1 + 3J = 1,  hence p1 = 1/3 − J.

The first equation becomes J = r p1 − p1 − 2J, or

(r − 1)p1 = 3J.

Insert p1 and collect the terms in J:

(r − 1)/3 = [3 + (r − 1)]J = (r + 2)J,

J = (r − 1)/[3(r + 2)].

At r = 1 the current vanishes. Near r = 1 the denominator is close to 9, so J ≈ (r − 1)/9. At r = 2 this linear estimate gives 0.111 instead of 0.0833, which is one third too large.

For very large r, J tends to 1/3. The current saturates because site 1 is emptied almost at once, and the adatom must still make the ordinary hops from 2 to 3 and from 3 to 1. In the opposite limit, r → 0, the current tends to −1/6: blocking the clockwise hop from site 1 drives a counterclockwise current.

For arbitrary positive rates, define the weights

w1 = k21k31 + k23k31 + k32k21,
w2 = k12k32 + k31k12 + k13k32,
w3 = k13k23 + k12k23 + k21k13.

Each term is a pair of hops that leads the other two sites to the site named. Set p_i = w_i/Σ, with Σ = w1 + w2 + w3. On the first bond,

k12w1 − k21w2
= k12k21k31 + k12k23k31 + k12k32k21
− k21k12k32 − k21k31k12 − k21k13k32
= k12k23k31 − k13k32k21.

The first and third positive terms have cancelled against the second and first negative terms. Relabelling the sites 1 → 2 → 3 → 1 turns w1 into w2, w2 into w3 and w3 into w1, and leaves each cycle product unchanged. The other bonds therefore give the same difference. The populations are stationary, and

J = (k12k23k31 − k13k32k21)/Σ.

They are also unique. Let p and q be two stationary distributions, and let c be the smallest of the ratios p_i/q_i. The vector p − cq is stationary, has no negative entry and has at least one zero entry. The inflow to that entry must vanish, so all entries vanish, as in part (a). Thus p = cq, and normalization gives c = 1.

For the given table the weights are 3, 5 and 4, and the formula returns (2 − 1)/12.

**(d) Settling and simulation**

Return to r = 2 and k0 = 1. The equations for sites 1 and 3 are

dp1/dt = (p3 − p1) − (2p1 − p2) = p2 + p3 − 3p1 = 1 − 4p1,
dp3/dt = (p2 − p3) − (p3 − p1) = p1 + p2 − 2p3 = 1 − 3p3.

In each line the last step uses normalization. The solutions are

p1(t) = 1/4 + [p1(0) − 1/4] exp(−4t),
p3(t) = 1/3 + [p3(0) − 1/3] exp(−3t),

and p2 is the remainder. The slower decay rate is 3k0, so the memory of the starting site fades in about a third of 1/k0. The separate bond currents settle at this slower rate unless p3(0) = 1/3, while their average over the ring, p1/3 by part (b), settles at 4k0. The circulation is not a slowly dying transient.

In the stationary state the clockwise hop rate is 2p1 + p2 + p3 = 5/4, and the counterclockwise rate is p1 + p2 + p3 = 1. The net rate of 1/4 is one ninth of the total hop rate of 9/4. That the populations are constant does not reveal this imbalance. It appears when the populations are inserted, with the rates, into the bond currents of part (a), or directly when the signed hops are counted.

A kinetic Monte Carlo run does so by drawing each waiting time from an exponential distribution with mean 1/(total exit rate of the site), then choosing the direction in proportion to its rate. A run of 40 blocks, each with 20,000 hops, gave J/k0 = 0.0817 ± 0.0007, where the uncertainty is the standard error found from the scatter of the blocks. By this estimate the result lies 2.3 standard errors below 1/12 = 0.0833. The estimate from 40 blocks is itself noisy: the exact standard error for a run of this length is 0.0008, which makes the deviation 2.0 standard errors, not an extraordinary one. The result is about a hundred standard errors from zero. The simulated populations were 0.250, 0.418 and 0.332, against 0.250, 0.417 and 0.333 from part (b).

For comparison, k13 was also doubled, which makes both cycle products 2. A run of the same length then gave J/k0 = −0.0009 ± 0.0008, compatible with no current.

**(e) Energy, meaning and repair**

Write each rate as k_ij = ν exp(−B_ij/k_BT), with a common attempt rate ν. The ratio of the cycle products is

exp{[(B13 + B32 + B21) − (B12 + B23 + B31)]/k_BT} = 2.

The barriers therefore fail to close round the loop by k_BT ln 2. If site i has energy E_i and the saddle between i and j has energy S_ij, the barrier is B_ij = S_ij − E_i. Both sums then contain the same three saddles and the same three sites, provided that S_ij = S_ji. Their difference is zero. The fault amounts to using different saddle energies for a hop and its reverse, or different energies for the same site in different hops.

The current has a thermodynamic cost. The entropy production of a bond, in units of k_B, is its current times the logarithm of its forward flow divided by its backward flow. Since all bond currents equal J, the sum is

J ln[(k12p1 · k23p2 · k31p3)/(k21p2 · k32p3 · k13p1)] = J ln 2.

The populations cancel. With J = k0/12 this is 0.0578 k0. At temperature T, the corresponding dissipation is J k_BT ln 2. An undriven system has no source for this steady supply of energy, so here the current is spurious. If an external agent supplied the energy, for example light that assisted the hop 1 → 2 but not its reverse, the same table could describe a real current. The bond then has a thermal and a driven channel, and J ln 2 is only a lower bound on the entropy production. The criterion detects broken detailed balance; it does not say whether the breaking is physical.

Nor does it identify the wrong entry. Many changes to the table would make the products equal. Four of them are:

- Reset k12 to 1: the populations are (1, 1, 1)/3.
- Set k21 to 2: the populations are again (1, 1, 1)/3.
- Set k32 to 2: the populations are (1, 2, 1)/4.
- Set k13 to 2: the populations are (1, 2, 2)/5.

Each result follows from detailed balance on the bonds. In the last case, for example, 2p1 = p2 and p2 = p3, while p3 = 2p1 agrees with both. The repairs describe different surfaces. Doubling k13 as well as k12 means that site 1 lies higher by k_BT ln 2 with unchanged saddles. Doubling k21 means that the saddle between 1 and 2 lies lower by that amount. Only the site and saddle energies can decide between them. With a common attempt rate, a table built from one energy per site and one shared energy per saddle satisfies the criterion at every temperature.

In a larger table, multiplying the detailed-balance equations round any closed loop gives the same condition for that loop. Passing the test on one triangle therefore does not guarantee that a loop containing other bonds passes, and if such a loop fails, the bonds of the triangle can still carry current.

**(f) The adatom example**

At 850 K, k_BT = 0.07325 eV. The ordinary hop rate is

k0 = 10¹³ s⁻¹ × exp(−1.5/0.07325) = 1.28 × 10⁴ s⁻¹.

The energy error equivalent to a factor of two is

k_BT ln 2 = 0.07325 eV × 0.693 = 0.0508 eV.

The faulty barrier is thus 1.449 eV instead of 1.500 eV. The current is

J = k0/12 = 1.06 × 10³ turns per second,

and the fictitious dissipation is 1064 s⁻¹ × 0.0508 eV = 54 eV/s for one adatom. The inputs are rough, and the exponential makes k0 sensitive to them. The ratio J/k0 = 1/12 is fixed by the table; the absolute current is not. A change of 0.1 eV in the barrier changes it by a factor of 3.9, and a barrier of 1.2 eV would make it 60 times larger.

Smaller slips in one barrier also matter. A barrier too low by 0.05 eV gives r = exp(0.05/0.07325) = 1.98 and J/k0 = 0.082; too low by 0.01 eV gives r = 1.15 and J/k0 = 0.0155. Barriers too high by the same amounts reverse the current, to −0.066 and −0.0148. Rounding the barriers for a hop and its reverse separately can therefore create a current, even when each barrier looks accurate.

Suppose that the faulty barriers of the 850 K table are kept fixed while the temperature changes. At 700 K, r = 2.32, J/k0 = 0.102 and J = 16 turns per second. At 1000 K, r = 1.80, J/k0 = 0.070 and J = 1.9 × 10⁴ turns per second. Heating weakens the relative bias because the same energy error is divided by a larger k_BT. The absolute current still rises, because the ordinary hop rate rises much faster.

The first large omission is escape from the trap. Give every site an exit barrier of 1.7 eV, a model value. The exit rate is then 833 s⁻¹, or κ = 0.0652 in units of k0. If the adatom starts with the stationary populations, it makes on average 1064/833 = 1.28 net turns per visit. For a start with equal populations, use the net hop rate p1(t) from part (b), the solution from part (d) with p1(0) = 1/3, and the survival factor exp(−κt):

N = (1/3)∫₀^∞ [1/4 + (1/12)exp(−4t)] exp(−κt) dt
= 1/(12κ) + 1/[36(4 + κ)] = 1.285.

For a general start the second term is [p1(0) − 1/4]/[3(4 + κ)], so an adatom entering at site 1 makes 1.340 net turns and one entering at site 2 or 3 makes 1.258. The starting site changes the result by only a few per cent because the populations settle long before the adatom leaves.

If exit is possible from site 2 alone, the populations of adatoms still in the trap shift. Dividing by the surviving fraction, which decays at rate κp2, adds κp1p2 to the equation for p1:

dp1/dt = 1 − 4p1 + κp1p2.

In the new steady state p1 = 1/(4 − κp2). To first order in κ, the relative increase is κp2/4 = 0.0652 × 0.417/4 = 0.0068. The current averaged over the three bonds is p1/3, so it rises by 0.7 %. The sign and size depend on the exit site: exit from site 3 alone raises it by 0.5 %, and exit from site 1 alone lowers it by 1.2 %.

Escape matters because it ends a visit after little more than one net turn on average. The spread from visit to visit is larger than this mean, about 2.3 turns, and nearly a quarter of the visits end with net counterclockwise motion. The adatom may come back: with three entry bonds of rate k0 at the centre of a square-lattice terrace 20 sites wide, it makes about 2.2 to 2.5 visits and about 3 net turns before a step absorbs it, if the bonds lead to three different terrace sites (3 visits and 3.9 turns if all lead to the same one). Of the other effects, the arrival of further adatoms can matter as much and correlated hops can reach ten per cent or more; desorption and tunnelling are minor for these inputs:

- Deposition at a rough 1 atom per site per second brings 3 atoms per second directly onto the trap, or 0.004 arrivals during a mean visit. Far more arrive by diffusion. On a terrace L sites wide with absorbing steps and hop rate k0, the density at the centre is about L²/(8k0) × 1 s⁻¹ per site. Three entry bonds of rate k0 then deliver about 3L²/8 atoms per second: roughly 0.2 arrivals per visit for L = 20 and about 1 for L = 50. For the 1.5 eV barrier the one-adatom picture therefore needs steps or islands close by. With a 1.2 eV barrier and the same trap depth of 0.2 eV, visits are 60 times shorter and L = 50 gives only 0.02 arrivals per visit.
- A rough desorption barrier of 2.5 eV gives a rate of 0.015 s⁻¹, far below the exit rate. The chance of desorbing before a step is reached from the centre is below 10⁻³ for L up to 50, but it grows with the width and is about 13 % for L = 1000.
- If an adatom thermalizes in roughly 1 ps, this time is about 10⁻⁸ of 1/k0, so memory is lost between one settled hop and the next. That does not exclude an atom flying on past the first site, which depends on the energy lost in crossing one period. On a one-dimensional 1.5 eV cosine corrugation of period 0.4 nm with 1 ps relaxation the loss is about 5 k_BT, and roughly 10 % of hops span more than one site (about 2 % for 0.5 ps, 24 % for 2 ps). The table omits such hops.
- The leading Wigner tunnelling factor is 1 + (hν/k_BT)²/24, with the attempt rate used for the saddle frequency. It raises every rate by 1.3 %, and quantization of the vibration in the well adds a term of similar size. This is a generous estimate: a Ga atom on a 1.5 eV cosine corrugation of period 0.4 nm vibrates at about 2.5 THz, which gives 0.09 % and lies four times below the attempt rate assumed for k0. The saddle factor multiplies a hop and its reverse alike. The well term belongs to the starting site and enters both cycle products once. Neither can repair the cycle ratio.

The temperature and the hop barrier are in the rough range used to describe Ga on GaAs, but the closed ring is an idealization. A real reconstructed surface offers more sites, unequal barriers and encounters with steps, islands and other adatoms. If leaving the triangle were as easy as hopping within it, κ would be 1 for one exit bond per site, and the formula above would give N = 1/12 + 1/180 = 0.089 net turns per visit instead of 1.285. With four exit bonds per site, as in a triangular lattice, κ = 4 and N = 0.024. Little net circulation would then occur during a visit to one trap, but the inconsistent loop would remain in the table. Its effect on a whole growing film depends on the full network of sites and cannot be inferred from this triangle.
